# Rydberg Atoms in Static Fields: Dipoles, Polarizabilities and the Inglis-Teller Field: a program that tests the result

```python
"""Rydberg scalings in a static field F along z (atomic units, m = 0).
Results under test:
  Stark dipoles of level n:  (3/2) n k,  k = -(n-1), ..., n-1 in steps of 2
  Inglis-Teller field:       (2n+1) / (6 n^4 (n+1)^2)  ->  1/(3 n^5)
  low-l polarizability:      nu^7 * sum over channels l' = l+-1 of
       W * [ (9 pi/2) cot(pi (delta_l - delta_l')) + 35 (2 + lam)/(4 nu) ]
Here nu = n - delta_l is the effective quantum number, delta_l the quantum
defect, W the squared angular factor of z, and lam/r^2 the difference of the
centrifugal terms of l' and l.
Model atom: hydrogen with l replaced by L = l - delta_l in the centrifugal
term L(L+1)/(2 r^2), which makes the quantum defects exactly constant.
"""
import numpy as np
from scipy.constants import physical_constants, c
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln

FIELD_AU = physical_constants["atomic unit of electric field"][0]
DIPOLE_AU = physical_constants["atomic unit of electric dipole mom."][0]
HARTREE_HZ = physical_constants["hartree-hertz relationship"][0]
DEBYE = 1e-21 / c
DEFECTS = {0: 0.4, 1: 0.1}
HYDROGEN = {}


def grid(n_max, points=5000):
    """Radii r = x^2 up to 4 n_max^2 with weights for integration over r."""
    x = np.linspace(0, 2 * n_max, points + 1)[1:]
    return x**2, 2 * x * (x[1] - x[0])


def radial(n, l, r, defects):
    """Normalized r*R(r) of the model atom, positive at large r."""
    big_l = l - defects.get(l, 0.0)
    k = n - l - 1
    nu = k + big_l + 1
    x = 2 * r / nu
    log_norm = 0.5 * (gammaln(k + 1) - gammaln(k + 2 * big_l + 2))
    envelope = np.exp((big_l + 1) * np.log(x) - x / 2 + log_norm) / nu
    return (-1)**k * envelope * eval_genlaguerre(k, 2 * big_l + 1, x)


def energy(n, l):
    return -0.5 / (n - DEFECTS.get(l, 0.0))**2


def channels(l):
    """Neighbouring l' with the squared angular factor of z for m = 0."""
    out = [(l + 1, (l + 1)**2 / ((2*l + 1) * (2*l + 3)))]
    if l > 0:
        out.append((l - 1, l**2 / ((2*l - 1) * (2*l + 1))))
    return out


def centrifugal_difference(l, l2):
    """Coefficient lam of 1/r^2 in the potential of l2 minus that of l."""
    a, b = l - DEFECTS.get(l, 0.0), l2 - DEFECTS.get(l2, 0.0)
    return (b * (b + 1) - a * (a + 1)) / 2


def alpha_sum(n, l):
    """Second-order sum over bound states of the model atom."""
    r, weight = grid(n)
    start = radial(n, l, r, DEFECTS) * r * weight
    total = 0.0
    for l2, angular in channels(l):
        for n2 in range(l2 + 1, n + 61):
            element = start @ radial(n2, l2, r, DEFECTS)
            total += 2*angular*element**2 / (energy(n2, l2) - energy(n, l))
    return total


def alpha_coefficients(l):
    """Coefficients of nu^7 and nu^6 from the quasi-classical formula."""
    d = DEFECTS.get(l, 0.0)
    seventh = sum(a * 4.5*np.pi / np.tan(np.pi * (d - DEFECTS.get(l2, 0.0)))
                  for l2, a in channels(l))
    sixth = sum(a * 35 * (2 + centrifugal_difference(l, l2)) / 4
                for l2, a in channels(l))
    return seventh, sixth


# Quasi-classical radial element in units of nu^2: g(s) + (lam/nu) h(s)
nodes, node_weights = np.polynomial.legendre.leggauss(600)
angle = np.pi * (nodes + 1) / 2


def g(s):
    values = (1 + np.cos(angle))**2 * np.cos(s * (angle + np.sin(angle)))
    return node_weights @ values / 2


def h(s):
    values = (np.sin(angle) * (1 + np.cos(angle))
              * np.sin(s * (angle + np.sin(angle))))
    return node_weights @ values / 2


s0 = DEFECTS[0] - DEFECTS[1]
offsets = s0 + np.arange(-80, 81)
g_values = np.array([g(s) for s in offsets])
h_values = np.array([h(s) for s in offsets])
sum_inverse = np.sum(g_values**2 / offsets)
sum_square = np.sum(g_values**2)
sum_mixed = np.sum(g_values * h_values / offsets)
assert abs(sum_inverse - 2.25*np.pi / np.tan(np.pi*s0)) < 1e-3
assert abs(sum_square - 2.5) < 2e-3       # tail, falling as |s|^(-10/3), is cut off
assert abs(sum_mixed - 35/16) < 1e-3

n = 50
nu_s = n - DEFECTS[0]
lam_sp = centrifugal_difference(0, 1)
r, weight = grid(60)
ns = radial(n, 0, r, DEFECTS)
assert abs(ns**2 @ weight - 1) < 1e-4
element_rows = []
for n2 in (49, 50, 51):
    element = (ns * r * weight) @ radial(n2, 1, r, DEFECTS)
    s = n2 - DEFECTS[1] - nu_s
    mean_nu = nu_s + s / 2
    predicted = g(s) + lam_sp * h(s) / mean_nu
    element_rows.append((n2, s, element, element/mean_nu**2, g(s), predicted))
    assert abs(element / mean_nu**2 - predicted) < 0.003

# Stark dipoles: diagonalize z inside the hydrogen shell n
shell = [radial(n, l, r, HYDROGEN) for l in range(n)]
coupling = np.array([(l + 1) / np.sqrt((2*l + 1) * (2*l + 3))
                     * ((shell[l] * r * weight) @ shell[l + 1])
                     for l in range(n - 1)])
dipoles = eigh_tridiagonal(np.zeros(n), coupling, eigvals_only=True)
assert np.max(np.abs(dipoles - 1.5*n*np.arange(-(n - 1), n, 2))) < 0.01


# Inglis-Teller field from the separated parabolic equations, all orders in F
size = 100
k_index = np.arange(size)
x_matrix = (np.diag(2.0*k_index + 1) - np.diag(k_index[1:], 1)
            - np.diag(k_index[1:], -1))
x_squared = x_matrix @ x_matrix


def stark_energy(n1, n2, field):
    kappa = 1 / (n1 + n2 + 1)
    for _ in range(14):
        scaled = field / kappa**3
        base = np.diag(k_index + 0.5)
        e1 = np.linalg.eigvalsh(base + scaled * x_squared / 4)[n1]
        e2 = np.linalg.eigvalsh(base - scaled * x_squared / 4)[n2]
        kappa = 1 / (e1 + e2)
    return -kappa**2 / 2


limit_field = 1 / (3 * n**5)
first_order_field = (2*n + 1) / (6 * n**4 * (n + 1)**2)
crossing_field = brentq(
    lambda f: stark_energy(n - 1, 0, f) - stark_energy(0, n, f),
    0.8 * limit_field, 1.1 * limit_field, xtol=1e-16, rtol=1e-8)
assert abs(crossing_field / first_order_field - 1) < 2e-3

# Polarizabilities: explicit sums against the formula
alphas = {m: alpha_sum(m, 0) for m in (25, 50, 100)}
alpha_s, alpha_p = alphas[n], alpha_sum(n, 1)
seventh_s, sixth_s = alpha_coefficients(0)
seventh_p, sixth_p = alpha_coefficients(1)
nu_p = n - DEFECTS[1]
lead_s, lead_p = seventh_s * nu_s**7, seventh_p * nu_p**7
two_term_s = lead_s + sixth_s * nu_s**6
two_term_p = lead_p + sixth_p * nu_p**6
assert abs(two_term_s / alpha_s - 1) < 0.01
assert abs(two_term_p / alpha_p - 1) < 0.01
reduced = {m: a / (m - DEFECTS[0])**7 for m, a in alphas.items()}
# Parabola in 1/nu through the three sums: its first two coefficients
inverse_nu = np.array([1 / (m - DEFECTS[0]) for m in reduced])
extrapolated = np.linalg.solve(np.vander(inverse_nu, 3, increasing=True),
                               np.array(list(reduced.values())))
assert abs(extrapolated[0] / seventh_s - 1) < 0.005
assert abs(extrapolated[1] / sixth_s - 1) < 0.05

# Shift of the 50s level by diagonalization with n = 46..54 and all l
levels = range(46, 55)
labels = [(m, l) for l in range(54) for m in levels if m > l]
position = {label: i for i, label in enumerate(labels)}
functions = np.array([radial(m, l, r, DEFECTS) for m, l in labels])
z_matrix = np.zeros((len(labels), len(labels)))
for l in range(53):
    low = [position[m, l] for m in levels if m > l]
    high = [position[m, l + 1] for m in levels if m > l + 1]
    block = (functions[low] * r * weight) @ functions[high].T
    block *= (l + 1) / np.sqrt((2*l + 1) * (2*l + 3))
    z_matrix[np.ix_(low, high)] = block
    z_matrix[np.ix_(high, low)] = block.T
free = np.diag([energy(m, l) for m, l in labels])
shifts = {}
for volts_per_m in (10, 100):
    field = volts_per_m / FIELD_AU
    values, vectors = np.linalg.eigh(free + field * z_matrix)
    best = np.argmax(vectors[position[n, 0]]**2)
    shifts[volts_per_m] = (values[best] - energy(n, 0),
                           -0.5 * alpha_s * field**2,
                           vectors[position[n, 0], best]**2)
assert abs(shifts[10][0] / shifts[10][1] - 1) < 0.01

to_mhz = HARTREE_HZ / 1e6
alpha_unit = to_mhz * (100 / FIELD_AU)**2
spacing = 0.5 / n**2 - 0.5 / (n + 1)**2
print(f"principal quantum number n = {n}")
print(f"model defects: s {DEFECTS[0]}, p {DEFECTS[1]}, higher l 0")
print(f"atomic unit of field = {FIELD_AU:.5e} V/m")
print(f"spacing n to n+1 = {spacing:.4e} hartree")
print(f"spacing n to n+1 = {spacing*to_mhz/1e3:.2f} GHz")
print(f"estimate of spacing 1/n^3 = {1/n**3:.4e} hartree")
print(f"largest dipole, diagonalization = {dipoles[-1]:.2f} e a0")
print(f"largest dipole, 3n(n-1)/2 = {1.5*n*(n-1):.1f} e a0")
print(f"largest dipole = {dipoles[-1]*DIPOLE_AU/DEBYE:.0f} debye")
print(f"large-n estimate 3n^2/2 = {1.5*n*n:.1f} e a0")
print(f"Inglis-Teller 1/(3n^5) = {limit_field:.4e} a.u.")
print(f"Inglis-Teller first order = {first_order_field:.4e} a.u.")
print(f"Inglis-Teller all orders = {crossing_field:.4e} a.u.")
print(f"all orders / first order = {crossing_field/first_order_field:.6f}")
print(f"Inglis-Teller 1/(3n^5) = {limit_field*FIELD_AU/100:.3f} V/cm")
print(f"Inglis-Teller all orders = {crossing_field*FIELD_AU/100:.3f} V/cm")
print(f"effective quantum number of 50s = {nu_s:.1f}")
print(f"nu_p - nu_s for equal n: s0 = {s0:.1f}")
print(f"centrifugal difference s to p in the model: lam = {lam_sp:.3f}")
for n2, s, element, scaled, plain, predicted in element_rows:
    print(f"<{n2}p|r|50s> = {element:.1f} a0, s = {s:.1f}; /nu_c^2 ="
          f" {scaled:.4f}; g = {plain:.4f}; g + lam h/nu_c = {predicted:.4f}")
print(f"sum of g^2/s = {sum_inverse:.4f}")
print(f"(9 pi/4) cot(pi s0) = {2.25*np.pi/np.tan(np.pi*s0):.4f}")
print(f"sum of g^2 = {sum_square:.4f}")
print(f"sum of g h/s = {sum_mixed:.4f}; 35/16 = {35/16:.4f}")
print(f"nearest-level estimate of alpha/nu^7 = {1.5/s0:.3f}")
for m, value in reduced.items():
    print(f"alpha_s/nu^7 from sum, n = {m}: {value:.4f}")
print(f"nu^7 coefficient, s: formula {seventh_s:.4f},"
      f" from sums {extrapolated[0]:.4f}")
print(f"nu^6 coefficient, s: formula {sixth_s:.3f},"
      f" from sums {extrapolated[1]:.3f}")
print(f"alpha(50s) leading term = {lead_s:.4e} a.u.")
print(f"alpha(50s) two terms = {two_term_s:.4e} a.u.")
print(f"alpha(50s) explicit sum = {alpha_s:.4e} a.u.")
print(f"alpha(50s) = {alpha_s*alpha_unit:.1f} MHz/(V/cm)^2")
print(f"alpha(50p, m=0) leading term = {lead_p:.4e} a.u.")
print(f"alpha(50p, m=0) two terms = {two_term_p:.4e} a.u.")
print(f"alpha(50p, m=0) explicit sum = {alpha_p:.4e} a.u.")
for volts_per_m, (true, quadratic, share) in shifts.items():
    print(f"50s shift at {volts_per_m} V/m: diagonalized"
          f" {true*to_mhz:.3f} MHz, quadratic {quadratic*to_mhz:.3f} MHz")
    print(f"  50s share of that state = {share:.4f}")
print("tests ok")
```

Running it gives:

```
principal quantum number n = 50
model defects: s 0.4, p 0.1, higher l 0
atomic unit of field = 5.14221e+11 V/m
spacing n to n+1 = 7.7662e-06 hartree
spacing n to n+1 = 51.10 GHz
estimate of spacing 1/n^3 = 8.0000e-06 hartree
largest dipole, diagonalization = 3675.00 e a0
largest dipole, 3n(n-1)/2 = 3675.0 e a0
largest dipole = 9341 debye
large-n estimate 3n^2/2 = 3750.0 e a0
Inglis-Teller 1/(3n^5) = 1.0667e-09 a.u.
Inglis-Teller first order = 1.0355e-09 a.u.
Inglis-Teller all orders = 1.0352e-09 a.u.
all orders / first order = 0.999697
Inglis-Teller 1/(3n^5) = 5.485 V/cm
Inglis-Teller all orders = 5.323 V/cm
effective quantum number of 50s = 49.6
nu_p - nu_s for equal n: s0 = 0.3
centrifugal difference s to p in the model: lam = 0.975
<49p|r|50s> = 1907.7 a0, s = -0.7; /nu_c^2 = 0.7865; g = 0.7975; g + lam h/nu_c = 0.7866
<50p|r|50s> = 3355.1 a0, s = 0.3; /nu_c^2 = 1.3556; g = 1.3490; g + lam h/nu_c = 1.3558
<51p|r|50s> = -48.4 a0, s = 1.3; /nu_c^2 = -0.0192; g = -0.0230; g + lam h/nu_c = -0.0193
sum of g^2/s = 5.1356
(9 pi/4) cot(pi s0) = 5.1356
sum of g^2 = 2.5000
sum of g h/s = 2.1875; 35/16 = 2.1875
nearest-level estimate of alpha/nu^7 = 5.000
alpha_s/nu^7 from sum, n = 25: 3.7719
alpha_s/nu^7 from sum, n = 50: 3.5976
alpha_s/nu^7 from sum, n = 100: 3.5106
nu^7 coefficient, s: formula 3.4238, from sums 3.4237
nu^6 coefficient, s: formula 8.677, from sums 8.678
alpha(50s) leading term = 2.5286e+12 a.u.
alpha(50s) two terms = 2.6578e+12 a.u.
alpha(50s) explicit sum = 2.6569e+12 a.u.
alpha(50s) = 661.1 MHz/(V/cm)^2
alpha(50p, m=0) leading term = 6.3008e+12 a.u.
alpha(50p, m=0) two terms = 6.4963e+12 a.u.
alpha(50p, m=0) explicit sum = 6.4823e+12 a.u.
50s shift at 10 V/m: diagonalized -3.306 MHz, quadratic -3.306 MHz
  50s share of that state = 0.9997
50s shift at 100 V/m: diagonalized -329.498 MHz, quadratic -330.565 MHz
  50s share of that state = 0.9751
tests ok
```
